# Why a Biased Donor–Acceptor Pair Rectifies and Shows Negative Differential Resistance: verification in Python

```python
"""Rectification and negative differential resistance of a donor-acceptor pair.

Result under test: at the alignment voltage V* = offset/alpha the ratio of
forward to reverse current is R = 1 + 4 offset^2/(gamma^2 + 4 t^2), as long as
the split levels of both polarities lie well inside the bias window.  Outside
that range the full current gives a second maximum of R as a function of t.

Symbols (energies in eV, voltages in V):
  offset  acceptor minus donor energy at zero bias
  alpha   fraction of the voltage that drops between the two sites
  gamma   broadening of each site by its own lead
  t       hopping between the sites
  site energies: donor -offset/2 + alpha V/2, acceptor +offset/2 - alpha V/2
  lead potentials: left +V/2, right -V/2; current includes both spins
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize_scalar
from scipy.special import expit

G0 = 2 * const.e**2 / const.h * 1e6            # microsiemens = microampere per volt
KT300 = const.k * 300 / const.e                # eV
OFFSET, ALPHA, GAMMA, T_REF = 0.5, 0.4, 0.02, 0.01


def window_integral(u, detuning, t, gamma=GAMMA):
    """Closed form of the integral of the transmission from -u to u (eV)."""
    a = 0.5 * np.sqrt(detuning**2 + 4 * t**2)
    g = gamma / 2
    log_part = np.log(((u + a)**2 + g**2) / ((u - a)**2 + g**2))
    atan_part = np.arctan((u + a) / g) + np.arctan((u - a) / g)
    return gamma**2 * t**2 / (4 * a * (a**2 + g**2)) * (log_part + 2 * a / g * atan_part)


def current(v, t=T_REF, offset=OFFSET, alpha=ALPHA, gamma=GAMMA):
    """Zero-temperature current in microampere, signed."""
    return G0 * window_integral(v / 2, alpha * v - offset, t, gamma)


def ratio(t, alpha=ALPHA):
    v = OFFSET / alpha
    return current(v, t, alpha=alpha) / -current(-v, t, alpha=alpha)


def ratio_law(t):
    return 1 + 4 * OFFSET**2 / (GAMMA**2 + 4 * t**2)


def transmission(energy, e1, e2, t, gl=GAMMA, gr=GAMMA):
    """Transmission from the inverted matrix of the two-site Green's function."""
    inverse_g = np.array([[energy - e1 + 0.5j * gl, -t], [-t, energy - e2 + 0.5j * gr]])
    return gl * gr * abs(np.linalg.inv(inverse_g)[0, 1])**2


def current_quad(v, t, offset=OFFSET, alpha=ALPHA, gl=GAMMA, gr=GAMMA, centre=0.0, kt=0.0):
    """Current in microampere by quadrature, also for unequal leads or kt > 0."""
    d = alpha * v - offset
    e1, e2 = centre + d / 2, centre - d / 2
    u = abs(v) / 2
    edge = u + 20 * kt
    a = np.hypot(d / 2, t)
    marks = sorted({p for p in (centre - a, centre + a, -u, u) if -edge < p < edge})

    def integrand(energy):
        weight = 1.0 if kt == 0 else expit((u - energy) / kt) - expit((-u - energy) / kt)
        return weight * transmission(energy, e1, e2, t, gl, gr)

    value = quad(integrand, -edge, edge, points=marks, limit=400,
                 epsabs=1e-13, epsrel=1e-8)[0]
    return np.sign(v) * G0 * value


# --- The current formula against quadrature of the matrix Green's function
for v in (0.7, 1.25, -1.25, 2.0):
    for t in (0.01, 0.3):
        assert np.isclose(current(v, t), current_quad(v, t), rtol=1e-6)


# --- The current formula against unitary evolution with discretized leads
def evolved_rate(v, t, gamma, band=10.0, levels=800, time=200.0):
    """Electron rate per spin times hbar (eV), long after joining the leads."""
    step = 2 * band / levels
    lead = -band + step * (np.arange(levels) + 0.5)
    d = ALPHA * v - OFFSET
    h = np.diag(np.concatenate(([d / 2, -d / 2], lead, lead)))
    h[0, 1] = h[1, 0] = t
    link = np.sqrt(gamma * step / (2 * np.pi))
    h[0, 2:2 + levels] = h[2:2 + levels, 0] = link
    h[1, 2 + levels:] = h[2 + levels:, 1] = link
    energy, vec = np.linalg.eigh(h)
    rows = (vec[:2] * np.exp(-1j * energy * time)) @ vec.T
    filled = np.concatenate(([0, 0], lead < v / 2, lead < -v / 2)).astype(float)
    coherence = np.sum(filled * rows[0] * rows[1].conj())
    return 2 * t * coherence.imag


evolution = []
for v in (1.25, -1.25):
    dynamic = evolved_rate(v, 0.05, 0.1)
    formula = window_integral(v / 2, ALPHA * v - OFFSET, 0.05, 0.1) / (2 * np.pi)
    # finite lead bandwidth shifts the levels by under one per cent
    assert abs(dynamic / formula - 1) < 0.02
    evolution.append((v, dynamic, formula))

# --- Series-resistance form against the steady state of the density matrix
for d in (0.0, 0.1, -1.0):
    for t in (0.003, 0.05):
        h_eff = np.array([[d / 2 - 0.5j * GAMMA, t], [t, -d / 2 - 0.5j * GAMMA]])
        rho = solve_continuous_lyapunov(-1j * h_eff, -np.diag([GAMMA, 0]).astype(complex))
        series = 1 / (2 / GAMMA + (d**2 + GAMMA**2) / (2 * GAMMA * t**2))
        assert np.isclose(GAMMA * rho[1, 1].real, series, rtol=1e-8)

# --- Forward peak, its width, its fall and the steepest negative slope
v_star = OFFSET / ALPHA
width = np.sqrt(GAMMA**2 + 4 * T_REF**2)
fwd = minimize_scalar(lambda v: -current(v), bounds=(1.0, 1.5), method="bounded",
                      options={"xatol": 1e-8})
v_peak, i_peak = fwd.x, -fwd.fun
i_wide = G0 * 2 * np.pi * 2 * GAMMA * T_REF**2 / width**2
assert abs(v_peak - v_star) < 0.002 and abs(i_peak / i_wide - 1) < 0.01
assert abs(current(v_star + width / ALPHA) / i_peak - 0.5) < 0.01
fall = i_peak / current(2 * v_star)
fall_law = 1 + OFFSET**2 / width**2
assert abs(fall / fall_law - 1) < 0.02

dv = 1e-5
v_grid = np.arange(1.2, 1.5, 0.0005)
slopes = (current(v_grid + dv) - current(v_grid - dv)) / (2 * dv)
v_steep, slope = v_grid[np.argmin(slopes)], slopes.min()
slope_law = -3 * np.sqrt(3) / 8 * ALPHA * i_peak / width
assert abs(slope / slope_law - 1) < 0.01
assert abs(v_steep - v_star - width / (np.sqrt(3) * ALPHA)) < 0.003

# --- The slope splits into window opening (positive) and level shift (negative)
d_steep = ALPHA * v_steep - OFFSET
opening = G0 * transmission(v_steep / 2, d_steep / 2, -d_steep / 2, T_REF)
shift = G0 * (window_integral(v_steep / 2, d_steep + ALPHA * dv, T_REF)
              - window_integral(v_steep / 2, d_steep - ALPHA * dv, T_REF)) / (2 * dv)
assert opening > 0 > shift and np.isclose(opening + shift, slope, rtol=1e-5)
for v in np.linspace(0.05, 3, 60):              # levels fixed: never a negative slope
    fixed = (current(v + dv, alpha=0) - current(v - dv, alpha=0)) / (2 * dv)
    edge_value = G0 * transmission(v / 2, -OFFSET / 2, OFFSET / 2, T_REF)
    assert fixed > 0 and np.isclose(fixed, edge_value, rtol=1e-3)

# --- Reverse bias: weak peak after the levels enter the window, then a fall
v_enter = OFFSET / (1 - ALPHA)
rev = minimize_scalar(lambda v: current(-v), bounds=(0.6, 1.25), method="bounded")
v_rev, i_rev = rev.x, -rev.fun
assert v_enter < v_rev < 1.2 and -current(-v_star) < i_rev

# --- No offset, centred levels: negative slope but no rectification, even with unequal leads
sym_low, sym_high = current(0.2, offset=0), current(1.0, offset=0)
assert sym_high < sym_low
unequal = dict(offset=0.0, gl=0.02, gr=0.08)
for v in (0.2, 0.6, 1.0):
    assert np.isclose(current_quad(v, T_REF, **unequal),
                      -current_quad(-v, T_REF, **unequal), rtol=1e-6)
off_centre = (current_quad(0.6, T_REF, centre=0.2, **unequal)
              / -current_quad(-0.6, T_REF, centre=0.2, **unequal))
assert off_centre < 0.7                        # off-centre levels with unequal leads do rectify

# --- Rectification ratio against hopping
for t in (0.001, 0.005, 0.01, 0.02, 0.05, 0.1, 0.2):
    # the tails of the reverse levels beyond the window cost up to 3 per cent
    assert abs(ratio(t) / ratio_law(t) - 1) < 0.03


def turning_points(alpha):
    """Exit hoppings of reverse and forward levels, then minimum and maximum of R."""
    u = OFFSET / alpha / 2
    t_rev, t_fwd = np.sqrt(u**2 - OFFSET**2), u
    low, high = np.linspace(0.2, t_rev, 2001), np.linspace(t_rev, t_fwd, 2001)
    i_min, i_max = np.argmin(ratio(low, alpha)), np.argmax(ratio(high, alpha))
    assert 0 < i_min < 2000 and 0 < i_max < 2000
    return t_rev, t_fwd, low[i_min], high[i_max]


turning_points(0.3)
t_rev, t_fwd, t_min, t_max = turning_points(ALPHA)
assert ratio(t_max) > 5 * ratio_law(t_max)
far_t = 5.0
far_law = (1 + OFFSET**2 / far_t**2)**2
assert abs(ratio(far_t) - far_law) < 1e-3
blocked = ratio(T_REF, alpha=0.6)
assert blocked > 10 * ratio_law(T_REF)


def warm_ratio(t):
    return current_quad(v_star, t, kt=KT300) / -current_quad(-v_star, t, kt=KT300)


warm_ref, warm_half = warm_ratio(T_REF), warm_ratio(0.5)
assert warm_half > ratio_law(0.5)

# --- Numbers for the text
print(f"offset {OFFSET} eV, gamma {GAMMA} eV, alpha {ALPHA}, reference t {T_REF} eV")
print(f"2e^2/h = {G0:.4f} uS; kT at 300 K = {KT300:.5f} eV")
print("evolution test: gamma 0.1 eV, t 0.05 eV; hbar x rate per spin")
for v, dynamic, formula in evolution:
    print(f"  V = {v:+.2f} V: evolved {dynamic:.4e} eV, formula {formula:.4e} eV")
print(f"alignment voltage V* = {v_star:.4f} V; W = {width:.5f} eV")
print(f"forward peak: {i_peak:.4f} uA at {v_peak:.4f} V; wide-window {i_wide:.4f} uA")
print(f"half-width of forward peak W/alpha = {width / ALPHA:.4f} V")
print(f"I_peak/I(2V*) = {fall:.1f}; wide-window {fall_law:.1f}")
print(f"steepest slope {slope:.3f} uS at {v_steep:.4f} V; law {slope_law:.3f} uS")
print(f"  window-opening part {opening:.3e} uS; level-shift part {shift:.3f} uS")
print(f"reverse levels enter window at |V| = {v_enter:.4f} V")
print(f"reverse peak: {i_rev:.5f} uA at |V| = {v_rev:.4f} V")
print(f"reverse current at |V| = V*: {-current(-v_star):.6f} uA")
print(f"offset 0: I(0.2 V) = {sym_low:.4f} uA, I(1.0 V) = {sym_high:.4f} uA")
print("offset 0, leads 0.02 and 0.08 eV, centre 0.2 eV, 0.6 V:")
print(f"  forward/reverse ratio = {off_centre:.3f}")
print(f"small-t limit of law: R = {ratio_law(0.0):.1f}")
print("t (eV) | R full | R law | forward current at V* (uA)")
for t in (0.001, 0.005, 0.01, 0.02, 0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 1.0):
    print(f"  {t:.3f} | {ratio(t):.3f} | {ratio_law(t):.3f} | {current(v_star, t):.4f}")
print(f"reverse levels leave window at t = {t_rev:.4f} eV, forward at {t_fwd:.4f} eV")
print(f"minimum of R: {ratio(t_min):.3f} at t = {t_min:.4f} eV")
print(f"second maximum of R: {ratio(t_max):.2f} at t = {t_max:.4f} eV")
print(f"t = {far_t} eV: R = {ratio(far_t):.5f}; limit formula {far_law:.5f}")
print(f"alpha 0.6, t {T_REF} eV, V* = {OFFSET / 0.6:.4f} V: R = {blocked:.0f}")
print(f"300 K: R = {warm_ref:.1f} at t = {T_REF} eV; R = {warm_half:.2f} at t = 0.5 eV")
print("PASS")
```

Printed output:

```
offset 0.5 eV, gamma 0.02 eV, alpha 0.4, reference t 0.01 eV
2e^2/h = 77.4809 uS; kT at 300 K = 0.02585 eV
evolution test: gamma 0.1 eV, t 0.05 eV; hbar x rate per spin
  V = +1.25 V: evolved 2.5069e-02 eV, formula 2.4989e-02 eV
  V = -1.25 V: evolved -4.5698e-04 eV, formula -4.5610e-04 eV
alignment voltage V* = 1.2500 V; W = 0.02828 eV
forward peak: 2.4341 uA at 1.2500 V; wide-window 2.4341 uA
half-width of forward peak W/alpha = 0.0707 V
I_peak/I(2V*) = 313.5; wide-window 313.5
steepest slope -22.359 uS at 1.2910 V; law -22.359 uS
  window-opening part 1.786e-05 uS; level-shift part -22.359 uS
reverse levels enter window at |V| = 0.8333 V
reverse peak: 0.00234 uA at |V| = 0.9365 V
reverse current at |V| = V*: 0.001918 uA
offset 0: I(0.2 V) = 0.2679 uA, I(1.0 V) = 0.0121 uA
offset 0, leads 0.02 and 0.08 eV, centre 0.2 eV, 0.6 V:
  forward/reverse ratio = 0.387
small-t limit of law: R = 2501.0
t (eV) | R full | R law | forward current at V* (uA)
  0.001 | 2512.097 | 2476.248 | 0.0482
  0.005 | 2029.976 | 2001.000 | 0.9737
  0.010 | 1269.131 | 1251.000 | 2.4341
  0.020 | 508.285 | 501.000 | 3.8946
  0.050 | 98.600 | 97.154 | 4.6808
  0.100 | 26.170 | 25.752 | 4.8192
  0.200 | 7.407 | 7.234 | 4.8523
  0.300 | 4.003 | 3.775 | 4.8525
  0.400 | 12.572 | 2.562 | 4.8400
  0.500 | 40.474 | 2.000 | 4.7969
  0.600 | 56.130 | 1.694 | 4.3634
  0.700 | 4.383 | 1.510 | 0.2570
  1.000 | 1.701 | 1.250 | 0.0545
reverse levels leave window at t = 0.3750 eV, forward at 0.6250 eV
minimum of R: 3.609 at t = 0.3408 eV
second maximum of R: 56.32 at t = 0.5950 eV
t = 5.0 eV: R = 1.02021; limit formula 1.02010
alpha 0.6, t 0.01 eV, V* = 0.8333 V: R = 25166
300 K: R = 1284.0 at t = 0.01 eV; R = 20.76 at t = 0.5 eV
PASS
```
